# The real level shift and its correction from the Hylleraas functional: a numerical check

```python
"""
Result under test: the real level shift and its correction in second-order
multireference perturbation theory.
  A    = matrix of H0 - E0 in the first-order space
  V    = coupling of that space to the reference through H
  C    = solution of (A + eps) C = -V, with eps the real shift
  w    = weight of the reference in the normalized shifted wave function
Claim: V.C - eps*(1/w - 1) equals the unshifted Hylleraas functional at C,
and differs from E2 = -V.A^-1.V by eps^2 * C.A^-1.C, second order in eps.
Energies are in hartree unless a label says otherwise.
"""
import numpy as np
from scipy import constants
from pyscf import gto, scf, mcscf, fci, ao2mo, lib
from pyscf.fci import cistring, direct_spin1

lib.num_threads(1)
KJ_MOL = (constants.physical_constants["Hartree energy"][0]
          * constants.N_A / 1000.0)


def amplitudes(A, V, eps):
    return np.linalg.solve(A + eps * np.eye(len(V)), -V)


def shifted_and_corrected(A, V, eps):
    c = amplitudes(A, V, eps)
    weight = 1.0 / (1.0 + c @ c)
    shifted = V @ c
    return shifted, shifted - eps * (1.0 / weight - 1.0)


# ---------- LiH: reference wave function ----------
bond = 2.4
mol = gto.M(atom=[["Li", (0, 0, 0)], ["H", (0, 0, bond)]],
            basis="6-31g", unit="Angstrom", verbose=0)
mf = scf.RHF(mol)
mf.conv_tol = 1e-11
mf.kernel()
assert mf.converged
cas_opt = mcscf.CASSCF(mf, 2, 2)
cas_opt.conv_tol = 1e-10
cas_opt.kernel()
assert cas_opt.converged
# A final CI in the fixed optimized orbitals keeps CI vector and orbitals matched.
cas = mcscf.CASCI(mf, 2, 2)
cas.canonicalization = False
cas.kernel(cas_opt.mo_coeff)
mo = cas.mo_coeff
norb, nelec = mo.shape[1], (2, 2)

# ---------- embed the reference in the full determinant space ----------
strings = [int(s) for s in cistring.make_strings(range(norb), 2)]
ns = len(strings)
position = {s: k for k, s in enumerate(strings)}
ci = np.asarray(cas.ci).reshape(2, 2)
ref = np.zeros((ns, ns))
for p in range(2):
    for q in range(2):
        ref[position[1 | (1 << (p + 1))], position[1 | (1 << (q + 1))]] = ci[p, q]
ref /= np.linalg.norm(ref)

h1 = mo.T @ mf.get_hcore() @ mo
eri = ao2mo.kernel(mol, mo)
h2 = direct_spin1.absorb_h1e(h1, eri, norb, nelec, 0.5)
H_ref = direct_spin1.contract_2e(h2, ref, norb, nelec)
E_ref = np.vdot(ref, H_ref) + mol.energy_nuc()
assert abs(E_ref - cas.e_tot) < 1e-8

# ---------- first-order space ----------
n_virtual = np.array([bin(s >> 3).count("1") for s in strings])
core_filled = np.array([bool(s & 1) for s in strings])
total_virtual = n_virtual[:, None] + n_virtual[None, :]
in_cas = (total_virtual == 0) & core_filled[:, None] & core_filled[None, :]
in_first = (total_virtual <= 2) & ~in_cas
ia, ib = np.nonzero(in_first)
V = H_ref[ia, ib]
# H couples the reference to nothing outside the reference and this space.
leftover = H_ref - np.vdot(ref, H_ref) * ref
leftover[ia, ib] = 0.0
assert np.max(np.abs(leftover)) < 1e-7

# ---------- generalized Fock operator and the matrix A ----------
density = np.array(cas.make_rdm1())
fock = mo.T @ (mf.get_hcore() + np.asarray(mf.get_veff(mol, density))) @ mo
fock = 0.5 * (fock + fock.T)
E0 = np.vdot(ref, direct_spin1.contract_1e(fock, ref, norb, nelec))
F_string = np.zeros((ns, ns))
links = cistring.gen_linkstr_index(range(norb), 2)
for s, table in enumerate(links):
    for a, i, t, sign in table:
        F_string[t, s] += sign * fock[a, i]
A = (F_string[np.ix_(ia, ia)] * (ib[:, None] == ib[None, :])
     + F_string[np.ix_(ib, ib)] * (ia[:, None] == ia[None, :]))
A -= E0 * np.eye(len(V))
delta, modes = np.linalg.eigh(A)
Vk = modes.T @ V
gap = delta[0]
assert gap > 0.0
coupled_gap = delta[Vk**2 > 1e-10].min()
E2 = V @ amplitudes(A, V, 0.0)
assert abs(E2 + np.sum(Vk**2 / delta)) < 1e-10


def embed(c):
    full = np.zeros((ns, ns))
    full[ia, ib] = c
    return full


def functional_full_space(c):
    """Unshifted Hylleraas functional from determinant-space operators."""
    x = embed(c)
    Fx = direct_spin1.contract_1e(fock, x, norb, nelec)
    return 2 * np.vdot(x, H_ref) + np.vdot(x, Fx) - E0 * np.vdot(x, x)


def weight_full_space(c):
    psi = ref + embed(c)
    return np.vdot(ref, psi)**2 / np.vdot(psi, psi)


print("LiH, 6-31G, CASSCF(2,2), uncontracted first-order space")
print(f"bond length = {bond:.1f} angstrom")
print(f"orbitals = {norb}, first-order determinants = {len(V)}")
occ = np.linalg.eigvalsh(cas.fcisolver.make_rdm1(cas.ci, 2, 2))[::-1]
print(f"active natural occupations = {occ[0]:.4f}, {occ[1]:.4f}")
print(f"reference energy = {E_ref:.6f} hartree")
print(f"smallest denominator, whole space = {gap:.4f} hartree")
print(f"smallest coupled denominator = {coupled_gap:.4f} hartree")
print(f"unshifted E2 = {1e3*E2:.5f} millihartree = {KJ_MOL*E2:.4f} kJ/mol")
print(f"unshifted reference weight = {weight_full_space(amplitudes(A, V, 0.0)):.6f}")

print("shift (hartree) | weight | shifted E2 | corrected E2 |")
print("   uncorrected error | corrected error (energies in millihartree)")
for eps in (0.1, 0.2, 0.3, 0.4):
    c = amplitudes(A, V, eps)
    w = weight_full_space(c)
    shifted = V @ c
    corrected = shifted - eps * (1.0 / w - 1.0)
    assert abs(corrected - functional_full_space(c)) < 1e-10
    residual = corrected - E2
    assert abs(residual - eps**2 * (c @ np.linalg.solve(A, c))) < 1e-10
    # With positive denominators: upper bound, and a bounded gain in accuracy.
    assert 0.0 < residual <= eps / (gap + eps) * (shifted - E2)
    print(f"{eps:.1f} | {w:.6f} | {1e3*shifted:.5f} | {1e3*corrected:.5f} | "
          f"{1e3*(shifted-E2):.5f} | {1e3*residual:.5f}")
    if eps == 0.3:
        main = (eps, shifted - E2, residual)
print(f"at shift {main[0]:.1f} hartree: uncorrected error = "
      f"{KJ_MOL*main[1]:.4f} kJ/mol,")
print(f"   corrected error = {KJ_MOL*main[2]:.4f} kJ/mol")

# ---------- slope of the shifted energy equals the squared norm ----------
eps, h = 0.2, 1e-3
slope = (V @ amplitudes(A, V, eps + h) - V @ amplitudes(A, V, eps - h)) / (2 * h)
c = amplitudes(A, V, eps)
norm_from_weight = 1.0 / weight_full_space(c) - 1.0
assert abs(slope / norm_from_weight - 1.0) < 1e-4
print(f"slope dE/d(shift) at 0.2 hartree = {slope:.7f}; "
      f"1/w - 1 = {norm_from_weight:.7f}")

# ---------- order of the errors for a small shift ----------
small = 0.002
s1, k1 = shifted_and_corrected(A, V, small)
s2, k2 = shifted_and_corrected(A, V, small / 2)
ratio_shifted = (s1 - E2) / (s2 - E2)
ratio_corrected = (k1 - E2) / (k2 - E2)
assert abs(ratio_shifted - 2.0) < 0.05
assert abs(ratio_corrected - 4.0) < 0.1
coefficient = np.sum(Vk**2 / delta**3)
scaled = (k2 - E2) / (small / 2)**2
lower = (gap / (gap + small / 2))**2
assert lower - 1e-5 < scaled / coefficient < 1.0 + 1e-5
c0 = amplitudes(A, V, 0.0)
old_weight = s2 - (small / 2) * (1.0 / weight_full_space(c0) - 1.0)
scaled_old = (old_weight - E2) / (small / 2)**2
assert gap / (gap + small / 2) - 1e-5 < -scaled_old / coefficient < 1.0 + 1e-5
print(f"halving the shift from {small:.3f} hartree divides the error by:")
print(f"   uncorrected {ratio_shifted:.4f}, corrected {ratio_corrected:.4f}")
print(f"sum of V^2/denominator^3 = {coefficient:.6f} per hartree")
print(f"error/shift^2 at {small/2:.3f} hartree: shifted weight {scaled:.6f},")
print(f"   unshifted weight {scaled_old:.6f} per hartree")

# ---------- one intruder mode with round parameters ----------
v, eps = 0.01, 0.3
coupling = np.array([v])
print(f"one-mode model: coupling {v:.2f} hartree, shift {eps:.1f} hartree")
print("denominator (hartree) | unshifted | shifted | corrected (millihartree)")
for d in (1.0, 0.3, 0.05, 0.001, -0.001, -0.05, -0.25, -0.29):
    matrix = np.array([[d]])
    plain = coupling @ amplitudes(matrix, coupling, 0.0)
    s, k = shifted_and_corrected(matrix, coupling, eps)
    relative_shifted = (s - plain) / abs(plain) * np.sign(d)
    relative_corrected = (k - plain) / abs(plain) * np.sign(d)
    assert abs(relative_shifted - eps / (d + eps)) < 1e-9 * (1 + (eps/(d+eps))**2)
    assert abs(relative_corrected / relative_shifted**2 - 1.0) < 1e-8
    assert np.sign(k - plain) == np.sign(d)
    print(f"{d:.3f} | {1e3*plain:.4f} | {1e3*s:.4f} | {1e3*k:.4f}")
s, k = shifted_and_corrected(np.array([[0.0]]), coupling, eps)
assert abs(k + 2 * v**2 / eps) < 1e-13
print(f"at zero denominator: shifted {1e3*s:.4f}, corrected {1e3*k:.4f} millihartree")
x = 0.001
near = shifted_and_corrected(np.array([[-eps + x]]), coupling, eps)
nearer = shifted_and_corrected(np.array([[-eps + x / 2]]), coupling, eps)
growth = np.array(nearer) / np.array(near)
assert abs(growth[0] - 2.0) < 1e-6 and abs(growth[1] - 4.0) < 0.02
print(f"halving the distance {x:.3f} hartree to the displaced pole multiplies")
print(f"   shifted energy by {growth[0]:.4f}, corrected energy by {growth[1]:.4f}")

# ---------- nonorthogonal functions: which matrix carries the shift ----------
A_non = np.array([[1.0, 0.3], [0.3, 1.5]])
S = np.array([[1.0, 0.4], [0.4, 1.0]])
V_non = np.array([0.10, 0.05])
E2_non = -V_non @ np.linalg.solve(A_non, V_non)


def error_nonorthogonal(shift, shift_matrix):
    c = np.linalg.solve(A_non + shift * shift_matrix, -V_non)
    return V_non @ c - shift * (c @ S @ c) - E2_non


ratios = [error_nonorthogonal(1e-3, M) / error_nonorthogonal(5e-4, M)
          for M in (S, np.eye(2))]
assert abs(ratios[0] - 4.0) < 0.05
assert abs(ratios[1] - 2.0) < 0.05
print("two-function model, matrices [[a, b], [b, d]], energies in hartree:")
print(f"   H0-E0: a={A_non[0,0]:.1f}, b={A_non[0,1]:.1f}, d={A_non[1,1]:.1f}; "
      f"overlap b={S[0,1]:.1f}; V={V_non[0]:.2f}, {V_non[1]:.2f}")
print("halving the shift from 0.001 hartree divides the corrected error by:")
print(f"   shift times overlap {ratios[0]:.4f}, shift times unit matrix {ratios[1]:.4f}")

print("finished without a failed check")
```

It prints:

```
LiH, 6-31G, CASSCF(2,2), uncontracted first-order space
bond length = 2.4 angstrom
orbitals = 11, first-order determinants = 893
active natural occupations = 1.8797, 0.1203
reference energy = -7.972164 hartree
smallest denominator, whole space = 0.2518 hartree
smallest coupled denominator = 0.2518 hartree
unshifted E2 = -1.48261 millihartree = -3.8926 kJ/mol
unshifted reference weight = 0.998822
shift (hartree) | weight | shifted E2 | corrected E2 |
   uncorrected error | corrected error (energies in millihartree)
0.1 | 0.999047 | -1.37667 | -1.47207 | 0.10594 | 0.01054
0.2 | 0.999205 | -1.28961 | -1.44878 | 0.19300 | 0.03384
0.3 | 0.999321 | -1.21614 | -1.41987 | 0.26647 | 0.06274
0.4 | 0.999411 | -1.15289 | -1.38876 | 0.32973 | 0.09385
at shift 0.3 hartree: uncorrected error = 0.6996 kJ/mol,
   corrected error = 0.1647 kJ/mol
slope dE/d(shift) at 0.2 hartree = 0.0007958; 1/w - 1 = 0.0007958
halving the shift from 0.002 hartree divides the error by:
   uncorrected 1.9977, corrected 3.9889
sum of V^2/denominator^3 = 0.001363 per hartree
error/shift^2 at 0.001 hartree: shifted weight 0.001359,
   unshifted weight -0.001361 per hartree
one-mode model: coupling 0.01 hartree, shift 0.3 hartree
denominator (hartree) | unshifted | shifted | corrected (millihartree)
1.000 | -0.1000 | -0.0769 | -0.0947
0.300 | -0.3333 | -0.1667 | -0.2500
0.050 | -2.0000 | -0.2857 | -0.5306
0.001 | -100.0000 | -0.3322 | -0.6633
-0.001 | 100.0000 | -0.3344 | -0.6700
-0.050 | 2.0000 | -0.4000 | -0.8800
-0.250 | 0.4000 | -2.0000 | -14.0000
-0.290 | 0.3448 | -10.0000 | -310.0000
at zero denominator: shifted -0.3333, corrected -0.6667 millihartree
halving the distance 0.001 hartree to the displaced pole multiplies
   shifted energy by 2.0000, corrected energy by 3.9934
two-function model, matrices [[a, b], [b, d]], energies in hartree:
   H0-E0: a=1.0, b=0.3, d=1.5; overlap b=0.4; V=0.10, 0.05
halving the shift from 0.001 hartree divides the corrected error by:
   shift times overlap 3.9959, shift times unit matrix 1.9911
finished without a failed check
```
